**Fourth-moment law for 1s energies of nuclei with equal rms radius**

The program solves the Dirac equation for the 1s state at \(Z=80\) with uniform, Fermi and Gaussian nuclei of rms radius \(a=5.5\) fm. It compares the energy differences with \(E_B-E_A\approx-K\,\delta\langle r^4\rangle\), where \(K=\pi Z[\bar\rho(a)-\rho(a)]/(2a^2)\), \(\rho\) is the electron density for the uniform nucleus and \(\bar\rho(a)\) its mean inside \(r<a\). It asserts that the law agrees with the eigenvalue differences to within 15 %, and that the exact two-state formula for the difference agrees to within 0.1 %. It also asserts that the law plus its cubic correction lies within 8 % of the first-order energy, and that the density drop with the speed of light enlarged 100 times is less than 15 % of the physical one. The solver is tested against the analytic point-nucleus energy. The output gives Fermi−uniform and Gaussian−uniform differences of −0.102 and −0.540 eV, against −0.111 and −0.579 eV from the law. A 1 % increase of the rms radius raises the energy by 0.891 eV.

## Check in Python

```python
"""Dirac 1s energies for nuclear charge models of equal rms radius.

Result under test: for two models A, B with the same <r^2> = a^2,
    E_B - E_A ~ -K (<r^4>_B - <r^4>_A),
    K = pi Z (rho_mean(a) - rho(a)) / (2 a^2),
rho = electron density of model A, rho_mean(a) = its mean over the sphere r < a.
Radial functions: g = P/r (large), f = Q/r (small), kappa = -1.
Atomic units inside; energies exclude the rest energy. Output in eV and fm.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline, make_interp_spline
from scipy.optimize import brentq
from scipy.special import expit

Z = 80
C = 1.0 / const.fine_structure
FM = 1e-15 / const.physical_constants["Bohr radius"][0]
EV = const.physical_constants["Hartree energy in eV"][0]
RMS_FM, SKIN_FM = 5.5, 2.3
A = RMS_FM * FM
R = math.sqrt(5 / 3) * A
D = SKIN_FM * FM / (4 * math.log(3))
R_START, R_NUC, R_MATCH, R_OUT = 1e-4 * A, 6 * A, 1.0 / Z, 40.0 / Z

# Quadrature nodes: Gauss-Legendre panels in ln r, plus the point r = a (weight 0)
panels = np.concatenate([
    [R_START, 0.1 * A, 0.3 * A, 0.6 * A, A, R, 1.7 * A, 2.4 * A, 3.5 * A],
    np.geomspace(R_NUC, R_MATCH, 5), np.geomspace(R_MATCH, R_OUT, 7)[1:]])
gl_x, gl_w = np.polynomial.legendre.leggauss(20)
node_list, weight_list = [np.array([A])], [np.array([0.0])]
for lo, hi in zip(np.log(panels[:-1]), np.log(panels[1:])):
    rr = np.exp(0.5 * (hi + lo) + 0.5 * (hi - lo) * gl_x)
    node_list.append(rr)
    weight_list.append(0.5 * (hi - lo) * gl_w * rr)
nodes, weights = np.concatenate(node_list), np.concatenate(weight_list)
order = np.argsort(nodes)
nodes, weights = nodes[order], weights[order]
i_rms = int(np.argmin(abs(nodes - A)))
near = nodes < R_NUC
rn, wn = nodes[near], weights[near]


def average(density, values):
    """Nuclear average of values(r) over a spherical charge density."""
    p = wn * rn**2 * density
    return np.sum(p * values) / np.sum(p)


def uniform_potential(radius):
    def v(r):
        if r < radius:
            return -Z * (3 - (r / radius)**2) / (2 * radius)
        return -Z / r
    return v


def gaussian_potential(r):
    return -Z * math.erf(math.sqrt(1.5) * r / A) / r


def potential_from_density(density):
    """Potential by direct integration of the charge density, then a spline."""
    grid = np.linspace(0, R_NUC, 3001)
    x, w = np.polynomial.legendre.leggauss(6)
    h = grid[1] - grid[0]
    s = grid[:-1, None] + 0.5 * h * (x + 1)
    n = density(s)
    charge = np.append(0, np.cumsum(np.sum(0.5 * h * w * s**2 * n, axis=1)))
    shell = np.append(0, np.cumsum(np.sum(0.5 * h * w * s * n, axis=1)))
    inner = np.zeros_like(grid)
    inner[1:] = charge[1:] / grid[1:]
    v = -Z * (inner + shell[-1] - shell) / charge[-1]
    spline = make_interp_spline(grid / A, v, k=5)
    return lambda r: float(spline(r / A)) if r < R_NUC else -Z / r


def march(energy, v, c, y, edges):
    """Integrate (g, f) in ln r through the edges; return end and node values."""
    def rhs(t, u):
        r = math.exp(t)
        w = energy - v(r)
        return [r * (2 * c + w / c) * u[1], -2 * u[1] - r * w / c * u[0]]
    pieces = []
    for lo, hi in zip(edges[:-1], edges[1:]):
        inside = nodes[(nodes > min(lo, hi)) & (nodes < max(lo, hi))]
        if hi < lo:
            inside = inside[::-1]
        times = np.append(np.log(inside), np.log(hi))
        sol = solve_ivp(rhs, (np.log(lo), np.log(hi)), y, method="DOP853",
                        rtol=1e-12, atol=1e-40, t_eval=times)
        assert sol.success
        pieces.append(sol.y[:, :-1])
        y = sol.y[:, -1]
    return y, np.hstack(pieces)


def point_energy(c):
    zeta = Z / c
    return -Z**2 / (1 + math.sqrt(1 - zeta**2))


def bound_state(v, c=C, point=False):
    """1s energy and normalized g, f on the nodes."""
    zeta = Z / c

    def outward(e):
        if point:
            ratio = -zeta / (1 + math.sqrt(1 - zeta**2))
        else:
            ratio = -(e - v(R_START)) * R_START / (3 * c)
        return march(e, v, c, [1.0, ratio],
                     [R_START, R, 1.01 * R, R_NUC, R_MATCH])

    def inward(e):
        decay = math.sqrt(-e * (2 + e / c**2))
        ratio = -decay / (2 * c + e / c)
        return march(e, v, c, [1e-17, 1e-17 * ratio], [R_OUT, R_MATCH])

    def mismatch(e):
        yo, yi = outward(e)[0], inward(e)[0]
        return yo[1] / yo[0] - yi[1] / yi[0]

    e0 = point_energy(c)
    e = brentq(mismatch, e0 - 1, e0 + 20, xtol=1e-9, rtol=1e-14)
    yo, out = outward(e)
    yi, inn = inward(e)
    g, f = np.hstack([out, inn[:, ::-1] * yo[0] / yi[0]])
    norm = math.sqrt(np.sum(weights * nodes**2 * (g**2 + f**2)))
    return e, g / norm, f / norm


def density_at_rms(g, f):
    """Electron density at r = a and its mean over the sphere r < a."""
    d = g**2 + f**2
    inside = nodes <= A
    mean = 3 * np.sum((weights * nodes**2 * d)[inside]) / A**3
    return d[i_rms] / (4 * math.pi), mean / (4 * math.pi)


# Nuclear densities with equal rms radius
def fermi_rms_error(c_half):
    return average(expit((c_half - rn) / D), rn**2) / A**2 - 1


c_fermi = brentq(fermi_rms_error, 0.8 * A, 1.5 * A, xtol=1e-18, rtol=1e-14)
charge = {"uniform": (rn < R).astype(float),
          "Fermi": expit((c_fermi - rn) / D),
          "Gaussian": np.exp(-1.5 * (rn / A)**2)}
m4, m6 = {}, {}
for name, n in charge.items():
    assert abs(average(n, rn**2) / A**2 - 1) < 1e-9
    m4[name] = average(n, (rn / A)**4)
    m6[name] = average(n, (rn / A)**6)
assert abs(m4["uniform"] - 25 / 21) < 1e-8
assert abs(m4["Gaussian"] - 5 / 3) < 1e-8
beta = (math.pi * D / c_fermi)**2
m4_series = (25 / 21 * (1 + 7 * beta + 49 / 3 * beta**2 + 31 / 3 * beta**3)
             * (1 + beta) / (1 + 10 / 3 * beta + 7 / 3 * beta**2)**2)
assert abs(m4_series - m4["Fermi"]) < 1e-4

# The density-to-potential routine against the closed Gaussian potential
check_v = potential_from_density(lambda s: np.exp(-1.5 * (s / A)**2))
for x in (0.05, 0.7, 1.3, 3.0):
    assert abs(check_v(x * A) / gaussian_potential(x * A) - 1) < 1e-10

potential = {"uniform": uniform_potential(R),
             "Fermi": potential_from_density(lambda s: expit((c_fermi - s) / D)),
             "Gaussian": gaussian_potential}

# Solver check on the analytic point-nucleus energy
e_point = bound_state(lambda r: -Z / r, point=True)[0]
assert abs(e_point - point_energy(C)) < 1e-6

state = {name: bound_state(v) for name, v in potential.items()}
e_u, g_u, f_u = state["uniform"]
rho_a, rho_mean = density_at_rms(g_u, f_u)
drop = (rho_mean - rho_a) / rho_mean
K = math.pi * Z * (rho_mean - rho_a) / (2 * A**2)

# Cubic coefficient: third derivative of U with respect to r^2 at r = a
ga, fa = g_u[i_rms], f_u[i_rms]
slope = (4 * C * ga * fa - 4 * fa**2 / A) / (4 * math.pi)
u3 = (A * slope - 5 * (rho_a - rho_mean)) / (8 * A**4)

v_u = np.array([potential["uniform"](r) for r in rn])
result = {}
for name in ("Fermi", "Gaussian"):
    e_b, g_b, f_b = state[name]
    actual = e_b - e_u
    dv = np.array([potential[name](r) for r in rn]) - v_u
    mixed = g_u * g_b + f_u * f_b
    overlap = np.sum(weights * nodes**2 * mixed)
    # exact difference formula with the mixed density
    exact = np.sum(wn * rn**2 * mixed[near] * dv) / overlap
    assert abs(exact / actual - 1) < 1e-3
    # same quantity as a difference of nuclear averages of U
    first = CubicSpline(rn, rn * mixed[near]).antiderivative()(rn)
    second = CubicSpline(rn, rn**2 * mixed[near]).antiderivative()(rn)
    u = first - second / rn
    from_u = Z * (average(charge[name], u)
                  - average(charge["uniform"], u)) / overlap
    assert abs(from_u / actual - 1) < 5e-3
    # fourth-moment law, cubic term and first-order energy, uniform density only
    d4 = m4[name] - m4["uniform"]
    d6 = m6[name] - m6["uniform"]
    quartic = -K * d4 * A**4
    cubic = 4 * math.pi * Z * u3 / 6 * (d6 - 3 * d4) * A**6
    order1 = np.sum(wn * rn**2 * (g_u**2 + f_u**2)[near] * dv)
    assert actual < 0
    assert abs(quartic / actual - 1) < 0.15
    assert abs((quartic + cubic) / order1 - 1) < 0.08
    result[name] = (actual, quartic, cubic, order1)
_, quartic_g, cubic_g, order1_g = result["Gaussian"]
assert abs(quartic_g + cubic_g - order1_g) < 0.5 * abs(quartic_g - order1_g)

# Contrast: a 1 % larger rms radius, against the linear term
de_radius = bound_state(uniform_potential(1.01 * R))[0] - e_u
linear = 2 * math.pi * Z / 3 * rho_mean * (1.01**2 - 1) * A**2
assert abs(linear / de_radius - 1) < 0.04
assert de_radius > 2 * abs(result["Fermi"][0])

# Origin of the density drop: nearly nonrelativistic run (c enlarged 100 times)
_, g_nr, f_nr = bound_state(potential["uniform"], c=100 * C)
rho_nr, mean_nr = density_at_rms(g_nr, f_nr)
drop_nr = (mean_nr - rho_nr) / mean_nr
assert 0 < drop_nr < 0.15 * drop

# Massless interior expansion, drop / zeta^2 at r = a, tested at small zeta
x2 = 3 / 5
drop_coeff = x2 / 2 * 2 / 5 - x2**2 / 10 * 4 / 7 + x2**3 / 150 * 2 / 3
small = 0.05


def interior(x, y):
    w = small * (1.5 - 0.5 * x * x)
    return [w * y[1], -2 * y[1] / x - w * y[0], x * x * (y[0]**2 + y[1]**2)]


x0, xa = 1e-4, math.sqrt(x2)
inner = solve_ivp(interior, (x0, xa), [1.0, -0.5 * small * x0, x0**3 / 3],
                  method="DOP853", rtol=1e-12, atol=1e-18).y[:, -1]
drop_small = 3 * inner[2] / xa**3 - inner[0]**2 - inner[1]**2
assert abs(drop_small / small**2 / drop_coeff - 1) < 0.01
zeta = Z / C
assert abs(drop_coeff * zeta**2 / (drop - drop_nr) - 1) < 0.15

print(f"Nuclear charge Z = {Z}; Z alpha = {zeta:.4f}")
print(f"rms radius a = {RMS_FM:.2f} fm; uniform radius R = {R/FM:.4f} fm")
print(f"Fermi skin thickness = {SKIN_FM:.2f} fm; diffuseness d = {D/FM:.4f} fm")
print(f"Fermi half-density radius = {c_fermi/FM:.4f} fm; beta = {beta:.5f}")
print(f"1s energy, point nucleus = {e_point*EV:.3f} eV")
for name in potential:
    e = state[name][0]
    print(f"1s energy, {name} = {e*EV:.3f} eV")
    print(f"  shift from point nucleus = {(e-e_point)*EV:.3f} eV")
    print(f"  <r^4>/a^4 = {m4[name]:.5f}; <r^4> = {m4[name]*RMS_FM**4:.1f} fm^4")
    print(f"  <r^6>/a^6 = {m6[name]:.5f}")
print(f"Electron density at r=a (uniform) = {rho_a:.5e} bohr^-3")
print(f"Mean electron density in r<a (uniform) = {rho_mean:.5e} bohr^-3")
print(f"Relative density drop (mean - value)/mean = {100*drop:.3f} %")
print(f"Same drop, c enlarged 100 times = {100*drop_nr:.3f} %")
print(f"Interior-expansion drop coefficient = {drop_coeff:.5f}")
print(f"  times (Z alpha)^2 = {100*drop_coeff*zeta**2:.3f} %")
print(f"Coefficient K = {K*EV*FM**4:.4e} eV/fm^4")
per_fm = de_radius * EV / (0.01 * RMS_FM)
for name, (actual, quartic, cubic, order1) in result.items():
    d4 = (m4[name] - m4["uniform"]) * RMS_FM**4
    print(f"{name} minus uniform: change of <r^4> = {d4:.2f} fm^4")
    print(f"  eigenvalue difference = {actual*EV:.4f} eV")
    print(f"  same in hartree = {actual:.6f} hartree")
    print(f"  fourth-moment law = {quartic*EV:.4f} eV")
    print(f"  law / eigenvalue difference = {quartic/actual:.4f}")
    print(f"  cubic term = {cubic*EV:+.4f} eV")
    print(f"  first-order energy, uniform density = {order1*EV:.4f} eV")
    print(f"  share of finite-size shift = {100*abs(actual)/(e_u-e_point):.3f} %")
    print(f"  equivalent rms change = {actual*EV/per_fm:.5f} fm")
ratio_e = result["Fermi"][0] / result["Gaussian"][0]
ratio_m = (m4["Fermi"] - m4["uniform"]) / (m4["Gaussian"] - m4["uniform"])
print(f"Fermi/Gaussian ratio of energy differences = {ratio_e:.4f}")
print(f"Fermi/Gaussian ratio of <r^4> differences = {ratio_m:.4f}")
print(f"Energy change for 1 % larger rms = {de_radius*EV:.4f} eV")
print(f"  linear-term prediction = {linear*EV:.4f} eV")
print(f"Radius sensitivity = {per_fm:.3f} eV/fm")
print("OK")
```

Printed output:

```
Nuclear charge Z = 80; Z alpha = 0.5838
rms radius a = 5.50 fm; uniform radius R = 7.1005 fm
Fermi skin thickness = 2.30 fm; diffuseness d = 0.5234 fm
Fermi half-density radius = 6.6414 fm; beta = 0.06130
1s energy, point nucleus = -96115.843 eV
1s energy, uniform = -96060.541 eV
  shift from point nucleus = 55.303 eV
  <r^4>/a^4 = 1.19048; <r^4> = 1089.4 fm^4
  <r^6>/a^6 = 1.54321
1s energy, Fermi = -96060.643 eV
  shift from point nucleus = 55.200 eV
  <r^4>/a^4 = 1.28168; <r^4> = 1172.8 fm^4
  <r^6>/a^6 = 1.93386
1s energy, Gaussian = -96061.081 eV
  shift from point nucleus = 54.763 eV
  <r^4>/a^4 = 1.66667; <r^4> = 1525.1 fm^4
  <r^6>/a^6 = 3.88889
Electron density at r=a (uniform) = 8.77241e+05 bohr^-3
Mean electron density in r<a (uniform) = 9.10177e+05 bohr^-3
Relative density drop (mean - value)/mean = 3.619 %
Same drop, c enlarged 100 times = 0.235 %
Interior-expansion drop coefficient = 0.10039
  times (Z alpha)^2 = 3.421 %
Coefficient K = 1.3295e-03 eV/fm^4
Fermi minus uniform: change of <r^4> = 83.46 fm^4
  eigenvalue difference = -0.1023 eV
  same in hartree = -0.003761 hartree
  fourth-moment law = -0.1110 eV
  law / eigenvalue difference = 1.0842
  cubic term = +0.0111 eV
  first-order energy, uniform density = -0.1010 eV
  share of finite-size shift = 0.185 %
  equivalent rms change = -0.00632 fm
Gaussian minus uniform: change of <r^4> = 435.74 fm^4
  eigenvalue difference = -0.5402 eV
  same in hartree = -0.019853 hartree
  fourth-moment law = -0.5793 eV
  law / eigenvalue difference = 1.0724
  cubic term = +0.0873 eV
  first-order energy, uniform density = -0.5073 eV
  share of finite-size shift = 0.977 %
  equivalent rms change = -0.03335 fm
Fermi/Gaussian ratio of energy differences = 0.1894
Fermi/Gaussian ratio of <r^4> differences = 0.1915
Energy change for 1 % larger rms = 0.8908 eV
  linear-term prediction = 0.9010 eV
Radius sensitivity = 16.197 eV/fm
OK
```
